# Clearing a partly crystallised film and the loss beneath it: test program

```python
"""Clearing of a film with fast amorphous and slow crystalline columns.

Result under test, for isotropic etching with r_u < r_c < r_a:
  clearing time  T = min(h/r_c, h/r_a + q*R), q = sqrt(1/r_c^2 - 1/r_a^2)
  deepest loss   L = r_u*(T - h/r_a)
h: film thickness (nm); R: column radius (nm); rates in nm/min;
r_a: amorphous film, r_c: crystalline film, r_u: underlying layer.
The independent road is a grid solution of |grad(time)| = 1/rate.
"""
import numpy as np
from scipy.constants import Boltzmann, elementary_charge
from scipy.optimize import minimize_scalar

h, r_a, r_c, r_u = 12.0, 3.0, 0.60, 0.10
f_c, R_wide, R_narrow = 0.30, 15.0, 5.0
f_a = 1.0 - f_c
dx = 0.1
t_a = h / r_a
q = np.sqrt(1 / r_c**2 - 1 / r_a**2)


def clearing_time(radius):
    return min(h / r_c, t_a + q * radius)


def deepest_loss(stop_time):
    return r_u * (stop_time - t_a)


def front_times(radius, crystal_fraction):
    """First-arrival times in a round cell: one column and its surround."""
    n_r = int(round(radius / np.sqrt(crystal_fraction) / dx))
    n_film, n_under = int(round(h / dx)), 24
    r = (np.arange(n_r) + 0.5) * dx
    slow = np.empty((n_film + n_under, n_r))
    slow[:n_film] = np.where(r < radius, 1 / r_c, 1 / r_a)
    slow[n_film:] = 1 / r_u
    cost = slow * dx
    big = 1e6
    padded = np.full((slow.shape[0] + 2, n_r + 2), big)
    # The original surface lies half a cell above the first cell centres.
    padded[0, 1:-1] = -0.5 * cost[0]
    for _ in range(5000):
        old = padded[1:-1, 1:-1].copy()
        a = np.minimum(padded[1:-1, :-2], padded[1:-1, 2:])
        b = np.minimum(padded[:-2, 1:-1], padded[2:, 1:-1])
        gap = np.abs(a - b)
        two_way = 0.5 * (a + b + np.sqrt(np.maximum(2 * cost**2 - gap**2, 0)))
        new = np.where(gap >= cost, np.minimum(a, b) + cost, two_way)
        new = np.minimum(old, new)
        padded[1:-1, 1:-1] = new
        if np.max(old - new) < 1e-11:
            break
    else:
        raise RuntimeError("front solution did not converge")
    return r, new, n_film


def grid_results(radius, crystal_fraction):
    r, times, n_film = front_times(radius, crystal_fraction)
    stop = times[:n_film].max()
    # A step into the underlayer is charged wholly at the underlayer rate,
    # so the last film centre serves as zero depth.
    depths = np.arange(times.shape[0] - n_film + 1) * dx
    losses = np.array([np.interp(stop, times[n_film - 1:, i], depths)
                       for i in range(len(r))])
    mean_loss = np.sum(r * losses) / np.sum(r)
    return stop, losses.max(), mean_loss, r, times, n_film


# Path minimisation against the side-route formula.
for radius in (3.0, 5.0, 8.0):
    best = minimize_scalar(
        lambda z: z / r_a + np.hypot(radius, h - z) / r_c,
        bounds=(0, h), method="bounded", options={"xatol": 1e-9})
    assert abs(best.fun - (t_a + q * radius)) < 1e-7

# Grid fronts on both sides of the critical radius.
# Tolerances: 1.5 cells of crystal for time, one cell for depth (first order).
grid = {}
for radius in (3.0, 5.0, 8.0, 12.0, 15.0):
    grid[radius] = grid_results(radius, f_c)
    stop, loss = grid[radius][:2]
    assert abs(stop - clearing_time(radius)) < 1.5 * dx / r_c
    assert abs(loss - deepest_loss(clearing_time(radius))) < dx

# Another area fraction at the same column radius.
f_other = 0.60
other = grid_results(R_wide, f_other)
assert abs(other[0] - grid[R_wide][0]) < 1.5 * dx / r_c
assert abs(other[1] - grid[R_wide][1]) < dx

R_star = h * np.sqrt((r_a - r_c) / (r_a + r_c))
assert abs(t_a + q * R_star - h / r_c) < 1e-10
T_wide, T_narrow = clearing_time(R_wide), clearing_time(R_narrow)
L_wide, L_narrow = deepest_loss(T_wide), deepest_loss(T_narrow)

# Residue left when the area-averaged rate is trusted.
r_mean = f_a * r_a + f_c * r_c
t_mean = h / r_mean
residue_height = h - r_c * t_mean
residue_area = f_c * (1 - (t_mean - t_a) / (q * R_wide))**2
_, _, mean_loss, r, times, n_film = grid[R_wide]
left = times[n_film - 1] > t_mean
grid_area = np.sum(r[left]) / np.sum(r)
grid_height = np.sum(times[:n_film, 0] > t_mean) * dx
assert abs(grid_area - residue_area) < 0.01
assert abs(grid_height - residue_height) < 1.5 * dx
assert f_a * L_wide < mean_loss < L_wide

# Wafer worst case against random independent sites.
dh, dr = 0.05, 0.10
T_wafer = h * (1 + dh) / (r_c * (1 - dr))
L_wafer = r_u * (1 + dr) * (T_wafer - h * (1 - dh) / (r_a * (1 + dr)))
rng = np.random.default_rng(4)
n_sites = 300000
site_h = h * (1 + dh * rng.uniform(-1, 1, n_sites))
site_a, site_c, site_u = (rate * (1 + dr * rng.uniform(-1, 1, n_sites))
                          for rate in (r_a, r_c, r_u))
T_sample = np.max(site_h / site_c)
L_sample = np.max(site_u * (T_sample - site_h / site_a))
assert 0.99 * T_wafer < T_sample <= T_wafer
assert 0.98 * L_wafer < L_sample <= L_wafer

# Sizes of neglected effects, from rough inputs.
slow_cut = 0.20
T_slow = h / (r_c * (1 - slow_cut))
L_slow = deepest_loss(T_slow)
E_act, bath_T, bath_error = 0.5, 298.15, 1.0
k_eV = Boltzmann / elementary_charge
gain = np.exp(E_act / k_eV * (1 / bath_T - 1 / (bath_T + bath_error)))
cold = np.exp(E_act / k_eV * (1 / bath_T - 1 / (bath_T - bath_error)))
L_warm = gain * r_u * (T_wide - h / (gain * r_a))
left_cold = h - cold * r_c * T_wide
density, molar_mass = 9.7, 210.5       # g/cm3, g/mol
acid, diffusivity, layer = 0.5, 1.5e-9, 100.0  # mol/L, m2/s, um
hf_per_oxide = 6
use = (r_a * 1e-9 / 60) * density * 1e6 / molar_mass * hf_per_oxide
supply = diffusivity * acid * 1e3 / (layer * 1e-6)
assert use / supply < 0.05

print(f"Film thickness: {h:.1f} nm")
print(f"Amorphous rate: {r_a:.2f} nm/min")
print(f"Crystalline rate: {r_c:.2f} nm/min")
print(f"Underlayer rate: {r_u:.2f} nm/min")
print(f"Crystalline, amorphous fractions: {f_c:.2f}, {f_a:.2f}")
print(f"Wide, narrow column radii: {R_wide:.1f}, {R_narrow:.1f} nm")
print(f"Amorphous opening time: {t_a:.2f} min")
print(f"Side-route slowness q: {q:.4f} min/nm")
print(f"Critical radius: {R_star:.2f} nm")
print(f"Wide-column clearing: {T_wide:.2f} min = {T_wide*60:.0f} s")
print(f"Wide-column exposure: {T_wide-t_a:.2f} min")
print(f"Wide-column deepest loss: {L_wide:.3f} nm = {L_wide*10:.2f} angstrom")
print(f"Wide-column side-route time: {t_a+q*R_wide:.2f} min")
print(f"Narrow-column clearing: {T_narrow:.2f} min")
print(f"Narrow-column deepest loss: {L_narrow:.3f} nm")
print(f"Grid spacing: {dx:.2f} nm")
for radius, name in ((R_wide, "wide"), (R_narrow, "narrow")):
    print(f"Grid {name} clearing: {grid[radius][0]:.2f} min")
    print(f"Grid {name} deepest loss: {grid[radius][1]:.2f} nm")
print(f"Other crystalline fraction: {f_other:.2f}")
print(f"Grid clearing, other fraction: {other[0]:.2f} min")
print(f"Grid deepest loss, other fraction: {other[1]:.2f} nm")
print(f"Area-averaged rate: {r_mean:.2f} nm/min")
print(f"False clearing time: {t_mean:.2f} min")
print(f"Residue height then: {residue_height:.2f} nm")
print(f"Residue base fraction then: {residue_area:.3f}")
print(f"Grid residue height, fraction: {grid_height:.1f} nm, {grid_area:.3f}")
print(f"Mean loss without undercut: {f_a*L_wide:.2f} nm")
print(f"Grid mean loss with undercut: {mean_loss:.2f} nm")
print(f"Thickness, rate variations: +/-{dh*100:.0f}%, +/-{dr*100:.0f}%")
print(f"Wafer worst-case clearing: {T_wafer:.2f} min")
print(f"Wafer worst-case loss: {L_wafer:.2f} nm")
print(f"Random-site clearing, loss: {T_sample:.2f} min, {L_sample:.2f} nm")
print(f"Slow orientation, rate reduction: {slow_cut*100:.0f}%")
print(f"Slow orientation, upper bounds on clearing, loss: {T_slow:.1f} min, {L_slow:.2f} nm")
print(f"Rough activation energy: {E_act:.1f} eV")
print(f"Bath temperature, error: {bath_T:.2f} K, +/-{bath_error:.1f} K")
print(f"Rate factor, warm bath: {gain:.3f}")
print(f"Loss at nominal time, warm bath: {L_warm:.2f} nm")
print(f"Film left at nominal time, cold bath: {left_cold:.2f} nm")
print(f"Rough oxide density: {density:.1f} g/cm3")
print(f"Oxide molar mass: {molar_mass:.1f} g/mol")
print(f"HF concentration: {acid:.1f} mol/L")
print(f"HF diffusivity: {diffusivity:.1e} m2/s")
print(f"Liquid diffusion layer: {layer:.0f} um")
print(f"HF consumed per HfO2 unit: {hf_per_oxide}")
print(f"HF use / maximum supply: {use/supply:.1e} (no unit)")
print("all good")
```

It prints:

```
Film thickness: 12.0 nm
Amorphous rate: 3.00 nm/min
Crystalline rate: 0.60 nm/min
Underlayer rate: 0.10 nm/min
Crystalline, amorphous fractions: 0.30, 0.70
Wide, narrow column radii: 15.0, 5.0 nm
Amorphous opening time: 4.00 min
Side-route slowness q: 1.6330 min/nm
Critical radius: 9.80 nm
Wide-column clearing: 20.00 min = 1200 s
Wide-column exposure: 16.00 min
Wide-column deepest loss: 1.600 nm = 16.00 angstrom
Wide-column side-route time: 28.49 min
Narrow-column clearing: 12.16 min
Narrow-column deepest loss: 0.816 nm
Grid spacing: 0.10 nm
Grid wide clearing: 19.92 min
Grid wide deepest loss: 1.59 nm
Grid narrow clearing: 12.15 min
Grid narrow deepest loss: 0.82 nm
Other crystalline fraction: 0.60
Grid clearing, other fraction: 19.92 min
Grid deepest loss, other fraction: 1.59 nm
Area-averaged rate: 2.28 nm/min
False clearing time: 5.26 min
Residue height then: 8.84 nm
Residue base fraction then: 0.270
Grid residue height, fraction: 8.8 nm, 0.272
Mean loss without undercut: 1.12 nm
Grid mean loss with undercut: 1.36 nm
Thickness, rate variations: +/-5%, +/-10%
Wafer worst-case clearing: 23.33 min
Wafer worst-case loss: 2.19 nm
Random-site clearing, loss: 23.33 min, 2.18 nm
Slow orientation, rate reduction: 20%
Slow orientation, upper bounds on clearing, loss: 25.0 min, 2.10 nm
Rough activation energy: 0.5 eV
Bath temperature, error: 298.15 K, +/-1.0 K
Rate factor, warm bath: 1.067
Loss at nominal time, warm bath: 1.73 nm
Film left at nominal time, cold bath: 0.76 nm
Rough oxide density: 9.7 g/cm3
Oxide molar mass: 210.5 g/mol
HF concentration: 0.5 mol/L
HF diffusivity: 1.5e-09 m2/s
Liquid diffusion layer: 100 um
HF consumed per HfO2 unit: 6
HF use / maximum supply: 1.8e-03 (no unit)
all good
```
